# Normal-incidence phonon transmission through a massless spring joint: test program

```python
# Result under test: two elastic half-spaces joined by a massless spring layer
# transmit, at normal incidence, the energy share
#   T = 4 Z1 Z2 / ((Z1 + Z2)^2 + (omega Z1 Z2 / K)^2),
# which falls with angular frequency omega whenever the stiffness K is finite.
# Z = density * speed is the acoustic impedance, K the stiffness per area.
# Coherent units: nm, ps, g/cm3, km/s, GPa; Z in 1e6 kg/(m2 s), K in GPa/nm,
# omega in rad/ps, energy flux in 1e12 W/m2. Time factor exp(-i omega t).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rho1, c1 = 3.0, 6.0       # model light-metal film, round values
rho2, c2 = 5.3, 4.9       # germanium, rough values
K = 30.0                  # weak (van der Waals type) contact, rough value
Z1, Z2 = rho1 * c1, rho2 * c2
M1, M2 = rho1 * c1**2, rho2 * c2**2
T0 = 4 * Z1 * Z2 / (Z1 + Z2)**2
omega_c = K * (1 / Z1 + 1 / Z2)
f_c = omega_c / (2 * np.pi)


def formula(omega, za=Z1, zb=Z2, compliance=1 / K):
    return 4 * za * zb / ((za + zb)**2 + (omega * za * zb * compliance)**2)


def boundary_solve(omega, med_a=(rho1, c1), med_b=(rho2, c2), compliance=1 / K):
    """Amplitudes r, t from stress balance and Hooke's law; energy shares."""
    (ra, ca), (rb, cb) = med_a, med_b
    stress_a = 1j * ra * ca**2 * (omega / ca)
    stress_b = 1j * rb * cb**2 * (omega / cb)
    matrix = np.array([[stress_a, stress_b],
                       [-1.0, 1.0 - compliance * stress_b]])
    r, t = np.linalg.solve(matrix, np.array([stress_a, 1.0]))

    def flux(stress, displacement):
        return -0.5 * np.real(stress * np.conj(-1j * omega * displacement))
    incident = flux(stress_a, 1.0)
    return (r, t, -flux(-stress_a * r, r) / incident,
            flux(stress_b * t, t) / incident)


# --- boundary equations against the closed formula, both directions
rng = np.random.default_rng(4)
for _ in range(200):
    ra, rb, ca, cb = rng.uniform(1, 10, 4)
    w, s = rng.uniform(0.05, 20), rng.uniform(0, 0.3)
    _, _, R, T = boundary_solve(w, (ra, ca), (rb, cb), s)
    back = boundary_solve(w, (rb, cb), (ra, ca), s)[3]
    assert abs(T - formula(w, ra * ca, rb * cb, s)) < 1e-10
    assert abs(R + T - 1) < 1e-10 and abs(T - back) < 1e-10

# --- fall with frequency, half point, slope and high-frequency picture
w_grid = np.linspace(0.01, 60, 600)
T_grid = np.array([boundary_solve(w)[3] for w in w_grid])
assert np.all(np.diff(T_grid) < 0)
equal = [boundary_solve(w, (rho2, c2), (rho2, c2))[3] for w in w_grid]
assert np.all(np.diff(equal) < 0)          # falls even without mismatch
rigid = [boundary_solve(w, compliance=0.0)[3] for w in w_grid]
assert np.ptp(rigid) < 1e-12               # mismatch alone gives no fall
assert abs(boundary_solve(omega_c)[3] / T0 - 0.5) < 1e-10
h = 1e-4
for w in (0.5, 2.0, 6.0):
    numeric = (boundary_solve(w + h)[3] - boundary_solve(w - h)[3]) / (2 * h)
    slope = -2 * T0 * w / omega_c**2 / (1 + (w / omega_c)**2)**2
    assert abs(numeric - slope) < 1e-7
w_high = 1000 * omega_c
r_high, t_high, _, T_high = boundary_solve(w_high)
assert abs(abs(t_high - 1 - r_high) - 2) < 1e-2
assert abs(T_high * w_high**2 * Z1 * Z2 / (4 * K**2) - 1) < 1e-4


# --- pulse sent through a finely discretized medium, followed in time
def pulse_transmission(freqs, compliance):
    cell_time, dt = 0.01, 0.009
    n_left, n_all = 1200, 2400
    a1, a2 = c1 * cell_time, c2 * cell_time
    mass = np.where(np.arange(n_all) < n_left, rho1 * a1, rho2 * a2)
    bond = np.where(np.arange(n_all - 1) < n_left - 1, M1 / a1, M2 / a2)
    bond[n_left - 1] = 1 / (a1 / (2 * M1) + compliance + a2 / (2 * M2))
    n = np.arange(n_all)
    now = np.exp(-0.5 * ((n - 200) / 20)**2)
    before = np.exp(-0.5 * ((n - 200 + dt / cell_time) / 20)**2)
    steps = int(28 / dt)
    rec1, rec2 = np.zeros(steps), np.zeros(steps)
    force = np.zeros(n_all + 1)
    for j in range(steps):
        rec1[j], rec2[j] = now[500], now[1300]
        force[1:-1] = bond * (now[1:] - now[:-1])
        after = 2 * now - before + dt**2 * (force[1:] - force[:-1]) / mass
        before, now = now, after
    times = dt * np.arange(steps)
    rec1[times > 12] = 0.0       # keep the incident pulse, drop its echo
    kernel = np.exp(2j * np.pi * np.outer(freqs, times))
    return Z2 * abs(kernel @ rec2)**2 / (Z1 * abs(kernel @ rec1)**2)


f_test = np.array([0.1, 0.5, 1.0])
T_pulse = pulse_transmission(f_test, 1 / K)
T_pulse_rigid = pulse_transmission(f_test, 0.0)
# tolerance: grid dispersion is of order (omega*cell_time/2)^2 = 1e-3
assert np.max(abs(T_pulse - formula(2 * np.pi * f_test))) < 3e-3
assert np.max(abs(T_pulse_rigid - T0)) < 3e-3

# --- layer with mass: transfer matrix, its formula and the spring limit
gap, rho_layer = 0.3, 1.0


def layer_solve(omega, d):
    z = np.sqrt(rho_layer * K * d)
    beta = omega * d * rho_layer / z
    P = np.array([[np.cos(beta), np.sin(beta) / (omega * z)],
                  [-omega * z * np.sin(beta), np.cos(beta)]])
    inc = P @ np.array([1, 1j * omega * Z1])
    ref = P @ np.array([1, -1j * omega * Z1])
    out = np.array([1, 1j * omega * Z2])
    r, t = np.linalg.solve(np.column_stack([-ref, out]), inc)
    return Z2 / Z1 * abs(t)**2


def layer_formula(omega, d):
    z = np.sqrt(rho_layer * K * d)
    beta = omega * d * rho_layer / z
    return 4 * Z1 * Z2 / ((Z1 + Z2)**2 * np.cos(beta)**2
                          + (Z1 * Z2 / z + z)**2 * np.sin(beta)**2)


for w in (0.5, 3.0, 9.0, 25.0):
    assert abs(layer_solve(w, gap) - layer_formula(w, gap)) < 1e-10
w1 = 2 * np.pi * 1.0
err = [layer_solve(w1, d) - formula(w1) for d in (gap / 100, gap / 1000)]
assert abs(err[1]) < 1e-3 and abs(err[0] / err[1] - 10) < 0.5
c_layer = np.sqrt(K * gap / rho_layer)
f_half_wave = c_layer / (2 * gap)
T_half_wave = layer_solve(2 * np.pi * f_half_wave, gap)
assert abs(T_half_wave - T0) < 1e-8

# --- atomic chains: equations of motion of the two atoms at the joint
f_top1, f_top2 = 9.0, 7.0      # tops of the acoustic branches, rough
a1, a2 = c1 / (np.pi * f_top1), c2 / (np.pi * f_top2)


def chain_solve(omega):
    k1, k2, m1, m2 = M1 / a1, M2 / a2, rho1 * a1, rho2 * a2
    kb = 1 / (1 / K + 0.5 / k1 + 0.5 / k2)
    th1 = np.arccos(1 - m1 * omega**2 / (2 * k1))
    th2 = np.arccos(1 - m2 * omega**2 / (2 * k2))
    d1, d2 = m1 * omega**2 - k1 - kb, m2 * omega**2 - k2 - kb
    A = np.array([[d1 + k1 * np.exp(1j * th1), kb],
                  [kb, d2 + k2 * np.exp(1j * th2)]])
    r, t = np.linalg.solve(A, -np.array([d1 + k1 * np.exp(-1j * th1), kb]))
    T = k2 * np.sin(th2) * abs(t)**2 / (k1 * np.sin(th1))
    assert abs(T + abs(r)**2 - 1) < 1e-9
    return T


for f in (0.3, 1.0, 3.0, 6.0):
    cos1, cos2 = np.sqrt(1 - (f / f_top1)**2), np.sqrt(1 - (f / f_top2)**2)
    w = 2 * np.pi * f
    assert abs(chain_solve(w) - formula(w, Z1 / cos1, Z2 / cos2)) < 1e-9


# --- thermal mean for a normal beam and a small temperature difference
def weight(x):
    return x**4 / (4 * np.sinh(x / 2)**2)


def rate(temp):                # k_B T / hbar in rad/ps
    return const.k * temp / const.hbar * 1e-12


def thermal_mean(temp):
    top = quad(lambda x: weight(x) * formula(x * rate(temp)), 1e-9, 60)[0]
    return top / quad(weight, 1e-9, 60)[0]


def thermal_by_definition(temp):
    w = np.linspace(0.01, 40, 2000) * rate(temp)
    hot, cold = (1 / np.expm1(w / rate(temp * q)) for q in (1.001, 0.999))
    wt = w**3 * (hot - cold)
    return np.sum(wt * np.array([boundary_solve(v)[3] for v in w])) / np.sum(wt)


temps = (1.0, 4.0, 10.0)
means = [thermal_mean(q) for q in temps]
for q, mean in zip(temps, means):
    assert abs(mean - thermal_by_definition(q)) < 1e-4
assert T0 > means[0] > means[1] > means[2]
x_axis = np.linspace(0.01, 20, 200001)
x_peak = x_axis[np.argmax(weight(x_axis))]
x_one = 2 * np.pi / rate(4.0)
tail_4K = quad(weight, x_one, 60)[0] / quad(weight, 1e-9, 60)[0]
f_peak4, f_peak300 = (x_peak * rate(q) / (2 * np.pi) for q in (4.0, 300.0))
assert f_peak300 > f_top2

# --- roughness: coherent share from a Gaussian spread of surface heights
rough = 0.2
height = np.linspace(-8 * rough, 8 * rough, 4001)
prob = np.exp(-0.5 * (height / rough)**2)
prob /= prob.sum()


def coherent(q):
    share = abs(np.sum(prob * np.exp(1j * q * height)))**2
    assert abs(share - np.exp(-(q * rough)**2)) < 1e-9
    return share


k1_wave, k2_wave = w1 / c1, w1 / c2
coh_ref, coh_trans = coherent(2 * k1_wave), coherent(k1_wave - k2_wave)

# --- opening of the gap under a coherent wave of chip-scale energy flux
flux_in = 1e6                                   # W/m2
w_low = 0.01
amp = np.sqrt(2 * flux_in * 1e-12 / Z1) / w_low
r_low, t_low, _, T_low = boundary_solve(w_low)
opening = abs(t_low - 1 - r_low) * amp
assert abs(opening * K / np.sqrt(2 * Z2 * T_low * flux_in * 1e-12) - 1) < 1e-8

print(f"film: density {rho1:.1f} g/cm3, speed {c1:.1f} km/s")
print(f"germanium (rough): density {rho2:.1f} g/cm3, speed {c2:.1f} km/s")
print(f"impedances Z1, Z2: {Z1:.2f}, {Z2:.2f} 1e6 kg/(m2 s)")
print(f"interface stiffness K: {K:.1f} GPa/nm")
print(f"rigid-joint transmission T0: {T0:.4f}")
print(f"corner omega_c: {omega_c:.3f} rad/ps; f_c: {f_c:.4f} THz")
for f in (0.05, 0.1, 0.2, 0.3, 0.5, 1.0):
    T = boundary_solve(2 * np.pi * f)[3]
    print(f"f = {f:.2f} THz: T = {T:.4f}, T/T0 = {T / T0:.4f}")
T_asym = 4 * K**2 / (w1**2 * Z1 * Z2)
print(f"high-frequency law at 1 THz: T = {T_asym:.4f}")
for f, tp, tr in zip(f_test, T_pulse, T_pulse_rigid):
    print(f"pulse run, {f:.1f} THz: T = {tp:.4f}; rigid joint {tr:.4f}")
for q, mean in zip(temps, means):
    print(f"thermal mean of T at {q:.0f} K: {mean:.4f}")
print(f"thermal weight peaks at x = {x_peak:.3f}")
print(f"peak frequency at 4 K: {f_peak4:.3f} THz; 300 K: {f_peak300:.1f} THz")
print(f"thermal weight above 1 THz at 4 K: {100 * tail_4K:.2f} %")
print(f"branch tops (rough), film, Ge: {f_top1:.1f}, {f_top2:.1f} THz")
print(f"chain spacings, film, Ge: {a1:.3f}, {a2:.3f} nm")
print(f"trapped layer: {gap:.1f} nm, {rho_layer:.1f} g/cm3, "
      f"speed {c_layer:.2f} km/s")
print("patches: half the area at 0.5 K, half at 1.5 K; loss factor 0.1")
for f in (0.3, 1.0):
    w = 2 * np.pi * f
    base = formula(w)
    patch = 0.5 * (formula(w, compliance=2 / K)
                   + formula(w, compliance=1 / (1.5 * K)))
    _, _, R_loss, T_loss = boundary_solve(w, compliance=1 / (K * (1 - 0.1j)))
    absorbed = 1 - R_loss - T_loss
    assert absorbed > 0
    for name, val in (("lattice chains", chain_solve(w)),
                      ("layer with mass", layer_solve(w, gap)),
                      ("uneven patches", patch), ("lossy spring", T_loss)):
        print(f"{f:.1f} THz, {name}: T = {val:.4f}, "
              f"change {100 * (val / base - 1):+.1f} %")
    print(f"{f:.1f} THz, absorbed in lossy spring: {100 * absorbed:.2f} %")
print(f"massive layer, half-wave at {f_half_wave:.2f} THz: "
      f"T = {T_half_wave:.4f}")
print(f"roughness {rough:.1f} nm rms, 1 THz: coherent share of reflected "
      f"wave {coh_ref:.3f}")
print(f"same, transmitted wave: {coh_trans:.4f}")
print(f"coherent incident flux: {flux_in / 1e4:.0f} W/cm2")
print(f"largest gap opening: {1000 * opening:.3f} pm, "
      f"{100 * opening / gap:.3f} % of gap")
print("PASS")
```

Output:

```
film: density 3.0 g/cm3, speed 6.0 km/s
germanium (rough): density 5.3 g/cm3, speed 4.9 km/s
impedances Z1, Z2: 18.00, 25.97 1e6 kg/(m2 s)
interface stiffness K: 30.0 GPa/nm
rigid-joint transmission T0: 0.9671
corner omega_c: 2.822 rad/ps; f_c: 0.4491 THz
f = 0.05 THz: T = 0.9553, T/T0 = 0.9878
f = 0.10 THz: T = 0.9215, T/T0 = 0.9528
f = 0.20 THz: T = 0.8071, T/T0 = 0.8345
f = 0.30 THz: T = 0.6687, T/T0 = 0.6915
f = 0.50 THz: T = 0.4319, T/T0 = 0.4465
f = 1.00 THz: T = 0.1623, T/T0 = 0.1678
high-frequency law at 1 THz: T = 0.1951
pulse run, 0.1 THz: T = 0.9215; rigid joint 0.9671
pulse run, 0.5 THz: T = 0.4318; rigid joint 0.9671
pulse run, 1.0 THz: T = 0.1622; rigid joint 0.9671
thermal mean of T at 1 K: 0.9144
thermal mean of T at 4 K: 0.5720
thermal mean of T at 10 K: 0.2357
thermal weight peaks at x = 3.830
peak frequency at 4 K: 0.319 THz; 300 K: 23.9 THz
thermal weight above 1 THz at 4 K: 0.70 %
branch tops (rough), film, Ge: 9.0, 7.0 THz
chain spacings, film, Ge: 0.212, 0.223 nm
trapped layer: 0.3 nm, 1.0 g/cm3, speed 3.00 km/s
patches: half the area at 0.5 K, half at 1.5 K; loss factor 0.1
0.3 THz, lattice chains: T = 0.6684, change -0.1 %
0.3 THz, layer with mass: T = 0.6797, change +1.6 %
0.3 THz, uneven patches: T = 0.5772, change -13.7 %
0.3 THz, lossy spring: T = 0.6144, change -8.1 %
0.3 THz, absorbed in lossy spring: 9.93 %
1.0 THz, lattice chains: T = 0.1601, change -1.4 %
1.0 THz, layer with mass: T = 0.1874, change +15.4 %
1.0 THz, uneven patches: T = 0.1742, change +7.3 %
1.0 THz, lossy spring: T = 0.1523, change -6.2 %
1.0 THz, absorbed in lossy spring: 8.20 %
massive layer, half-wave at 5.00 THz: T = 0.9671
roughness 0.2 nm rms, 1 THz: coherent share of reflected wave 0.839
same, transmitted wave: 0.9978
coherent incident flux: 100 W/cm2
largest gap opening: 0.236 pm, 0.079 % of gap
PASS
```
